**Exchange spin waves and the explicit time-step limit**

The program examines the law ω_max = γB₀ + 8dγA/(M_s h²) and the resulting stability limit Δt = C(α)/ω_max of explicit Runge–Kutta methods. Here A is exchange stiffness, M_s magnetization, B₀ static field, γ the gyromagnetic ratio, α damping, h cell edge and d the number of refined directions. It asserts that the exchange field agrees with the derivative of the bond energy, and that the damped lattice spectrum agrees with eigenvalues of the linearized equation of motion. It also finds Runge–Kutta, Euler and Heun limits from Jacobians of actual time steps and compares them with the derived formulas. For the film, the Runge–Kutta limit falls from 0.323 ps at 2 nm to 0.081 ps at 1 nm, while the work rises by a factor of 15.98. Nonlinear runs stay smooth 5% below the limit and develop a large, ordered alternation from cell to cell 5% above it. Further assertions cover free edges, a local thin-film dipolar model and the implicit midpoint rule at ten times the explicit limit.

## Program and output

```python
"""Result under test: on a mesh of cell edge h the fastest spin wave has
    omega_max = gamma*B0 + 8*d*gamma*A/(Ms*h**2),
and explicit Runge-Kutta integration of the Landau-Lifshitz-Gilbert (LLG)
equation is stable only for dt <= C(alpha)/omega_max, so dt scales as h**2
when exchange dominates. For Runge-Kutta 4,
C = 2*sqrt(2) + 17*alpha/8 + O(alpha**2).
Symbols: A exchange stiffness, Ms magnetization, B0 static field along z,
gamma gyromagnetic ratio, alpha damping, d number of refined directions.
Stability limits are measured from Jacobians of actual LLG time steps.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq

GAMMA = constants.value("electron gyromag. ratio")
MU0 = constants.mu_0
A = 1.0e-11
MS = 8.0e5
B0 = 0.1
ALPHA = 0.01
NM = 1e-9
STIFF = 2 * GAMMA * A / MS
OMEGA0 = GAMMA * B0
OMEGA_M = GAMMA * MU0 * MS


def exchange_field(m, cell, periodic=True):
    """Exchange field in tesla; last four axes of m: three mesh axes, component."""
    lap = np.zeros_like(m)
    for axis, edge in zip((-4, -3, -2), cell):
        if m.shape[axis] == 1:
            continue
        if periodic:
            part = np.roll(m, 1, axis) + np.roll(m, -1, axis) - 2 * m
        else:
            part = np.diff(np.diff(m, axis=axis), axis=axis,
                           prepend=0, append=0)
        lap += part / edge**2
    return 2 * A / MS * lap


def llg_rate(m, cell, alpha, periodic=True, thin_film=False):
    field = exchange_field(m, cell, periodic)
    field[..., 2] += B0
    if thin_film:  # film normal along x, local demagnetizing field
        field[..., 0] -= MU0 * MS * m[..., 0]
    torque = np.cross(m, field)
    return -GAMMA / (1 + alpha**2) * (torque + alpha * np.cross(m, torque))


def advance(m, dt, cell, alpha, method):
    k1 = llg_rate(m, cell, alpha)
    if method == "euler":
        new = m + dt * k1
    elif method == "heun":
        k2 = llg_rate(m + dt * k1, cell, alpha)
        new = m + dt * (k1 + k2) / 2
    else:
        k2 = llg_rate(m + dt * k1 / 2, cell, alpha)
        k3 = llg_rate(m + dt * k2 / 2, cell, alpha)
        k4 = llg_rate(m + dt * k3, cell, alpha)
        new = m + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return new / np.linalg.norm(new, axis=-1, keepdims=True)


def transverse_jacobian(function, shape, eps=1e-5):
    """Central-difference Jacobian about m = z, transverse components only."""
    n = int(np.prod(shape))
    base = np.zeros(shape + (3,))
    base[..., 2] = 1
    kick = np.zeros((2 * n, n, 3))
    idx = np.arange(2 * n)
    kick[idx, idx // 2, idx % 2] = eps
    kick = kick.reshape((2 * n,) + shape + (3,))
    change = (function(base + kick) - function(base - kick)) / (2 * eps)
    return change.reshape(2 * n, n, 3)[:, :, :2].reshape(2 * n, 2 * n).T


def measured_limit(h, alpha, method, shape=(4, 4, 1)):
    """Largest stable time step, found without the spin-wave formula."""
    def unstable(dt):
        jac = transverse_jacobian(
            lambda m: advance(m, dt, (h, h, h), alpha, method), shape)
        return np.max(np.abs(np.linalg.eigvals(jac))) > 1 + 1e-9
    low = 1e-15
    assert not unstable(low)
    high = 2 * low
    while not unstable(high):
        low, high = high, 2 * high
    for _ in range(30):
        mid = (low + high) / 2
        if unstable(mid):
            high = mid
        else:
            low = mid
    return (low + high) / 2


def omega_top(h, d):
    return OMEGA0 + 8 * d * GAMMA * A / (MS * h**2)


def rk4_factor(z):
    return 1 + z + z**2 / 2 + z**3 / 6 + z**4 / 24


def rk4_constant(alpha):
    """C(alpha) = omega*dt at the edge of stability."""
    unit = (1j - alpha) / (1 + alpha**2)
    return brentq(lambda s: abs(rk4_factor(s * unit)) - 1, 1.5, 3.3,
                  xtol=1e-13)


# Exchange field against the derivative of the bond energy
rng = np.random.default_rng(4)
h = 2 * NM
trial = rng.normal(size=(3, 2, 2, 3))
trial /= np.linalg.norm(trial, axis=-1, keepdims=True)


def bond_energy(m):
    return A * h**3 / h**2 * sum(np.sum(np.diff(m, axis=a)**2)
                                for a in range(3))


numeric_field = np.zeros_like(trial)
for index in np.ndindex(trial.shape):
    shift = np.zeros_like(trial)
    shift[index] = 1e-3
    slope = (bond_energy(trial + shift) - bond_energy(trial - shift)) / 2e-3
    numeric_field[index] = -slope / (MS * h**3)
direct_field = exchange_field(trial, (h, h, h), periodic=False)
assert np.allclose(numeric_field, direct_field, rtol=1e-8,
                   atol=1e-9 * np.max(np.abs(direct_field)))

# Complete damped spectrum on a three-dimensional mesh with unequal edges
shape, cell = (4, 4, 2), (2 * NM, 3 * NM, 4 * NM)
jac = transverse_jacobian(lambda m: llg_rate(m, cell, ALPHA), shape)
eig = np.linalg.eigvals(jac)
omega = np.full(shape, OMEGA0)
for index in np.ndindex(shape):
    omega[index] += STIFF * sum(4 / e**2 * np.sin(np.pi * q / n)**2
                               for q, n, e in zip(index, shape, cell))
omega = omega.ravel()
both = np.concatenate((omega, -omega)) / (1 + ALPHA**2)
decay = -ALPHA * np.concatenate((omega, omega)) / (1 + ALPHA**2)
assert np.allclose(np.sort(eig.imag), np.sort(both),
                   rtol=0, atol=1e-7 * omega.max())
assert np.allclose(np.sort(eig.real), np.sort(decay),
                   rtol=0, atol=1e-7 * omega.max())

# Free edges lower the top of a finite chain
n_free = 8
jac = transverse_jacobian(
    lambda m: llg_rate(m, (h, h, h), 0.0, periodic=False), (n_free, 1, 1))
free_top = np.max(np.linalg.eigvals(jac).imag)
free_formula = OMEGA0 + STIFF * 4 / h**2 * np.cos(np.pi / (2 * n_free))**2
assert abs(free_top / free_formula - 1) < 1e-7

# Runge-Kutta amplification and the first damping correction
s = np.linspace(0.1, 3.2, 50)
assert np.allclose(abs(rk4_factor(1j * s))**2, 1 - s**6 / 72 + s**8 / 576)
assert abs(rk4_constant(0.0) - 2 * np.sqrt(2)) < 1e-10
small = 1e-4
damping_slope = (rk4_constant(small) - 2 * np.sqrt(2)) / small
assert abs(damping_slope - 17 / 8) < 0.01

# Stability limits of the film on four meshes
edges = np.array([8, 4, 2, 1]) * NM
limits = np.array([measured_limit(e, ALPHA, "rk4") for e in edges])
predicted = np.array([rk4_constant(ALPHA) / omega_top(e, 2) for e in edges])
assert np.allclose(limits, predicted, rtol=1e-5, atol=0)
exponents = np.log2(limits[:-1] / limits[1:])
assert abs(exponents[-1] - 2) < 0.01
assert np.all(np.diff(abs(exponents - 2)) < 0)
limit_3d = measured_limit(h, ALPHA, "rk4", (2, 2, 2))
assert abs(limit_3d * omega_top(h, 3) / rk4_constant(ALPHA) - 1) < 1e-5

# Other explicit methods
euler = measured_limit(h, ALPHA, "euler")
heun = measured_limit(h, ALPHA, "heun")
assert abs(euler * omega_top(h, 2) / (2 * ALPHA) - 1) < 1e-4
heun_small = measured_limit(h, small, "heun") * omega_top(h, 2)
# The leading small-damping law has a relative correction near 0.14 percent.
assert abs(heun_small / (2 * small**(1 / 3)) - 1) < 0.005

# Local thin-film dipolar model. It holds for wavelengths much longer than the
# film thickness, so it overstates the dipolar shift of the top mode.
film_tops = []
for e in edges:
    jac = transverse_jacobian(
        lambda m: llg_rate(m, (e, e, e), 0.0, thin_film=True), (4, 4, 1))
    film_tops.append(np.max(np.linalg.eigvals(jac).imag))
film_tops = np.array(film_tops)
tops = omega_top(edges, 2)
assert np.allclose(film_tops, np.sqrt(tops * (tops + OMEGA_M)), rtol=1e-7)
assert np.all(film_tops - tops < OMEGA_M / 2)

# Implicit midpoint at ten times the explicit limit
dt_film = limits[2]
dt_big = 10 * dt_film


def midpoint_matrix(mesh_shape):
    jac = transverse_jacobian(
        lambda m: llg_rate(m, (h, h, h), ALPHA), mesh_shape)
    one = np.eye(len(jac))
    return np.linalg.solve(one - dt_big * jac / 2, one + dt_big * jac / 2)


midpoint_radius = np.max(np.abs(np.linalg.eigvals(midpoint_matrix((4, 4, 1)))))
assert midpoint_radius < 1
wavelength = 64 * NM
n_wave = 32
phase = 2 * np.pi * np.arange(n_wave) / n_wave
wave = np.column_stack((np.cos(phase), np.sin(phase))).ravel()
moved = midpoint_matrix((n_wave, 1, 1)) @ wave
gain = (moved[0] + 1j * moved[1]) / (wave[0] + 1j * wave[1])
slow = OMEGA0 + STIFF * 4 / edges**2 * np.sin(np.pi * edges / wavelength)**2
midpoint_error = np.angle(gain) / (slow[2] * dt_big / (1 + ALPHA**2)) - 1
assert abs(midpoint_error) < 0.01

# Nonlinear film: a smooth wave plus invisible noise
start = np.zeros((n_wave, n_wave, 1, 3))
start[..., 0] = 0.1 * np.cos(phase)[:, None, None]
start[..., 1] = 0.1 * np.sin(phase)[:, None, None]
start[..., 2] = np.sqrt(1 - 0.1**2)
start += 1e-8 * rng.normal(size=start.shape)
start /= np.linalg.norm(start, axis=-1, keepdims=True)


def roughness(m):
    step = m - np.roll(m, 1, axis=0)
    return np.sqrt(np.mean(np.sum(step**2, axis=-1)))


def run(dt, steps):
    m, largest = start.copy(), roughness(start)
    for _ in range(steps):
        m = advance(m, dt, (h, h, h), ALPHA, "rk4")
        largest = max(largest, roughness(m))
    return m, largest


n_steps = 400
end_stable, rough_stable = run(0.95 * dt_film, n_steps)
end_half, _ = run(0.475 * dt_film, 2 * n_steps)
_, rough_unstable = run(1.05 * dt_film, n_steps)
step_error = np.max(np.abs(end_stable - end_half))
assert rough_stable < 1.05 * roughness(start)
assert rough_unstable > 5 * roughness(start)
assert step_error < 1e-6

# Work for the example, and the continuum law at the mesh cutoff
side, duration = 256 * NM, 1e-9
cells = np.rint(side / edges).astype(int)**2
steps = np.ceil(duration / limits).astype(int)
work = cells * steps
assert abs(work[-1] / work[-2] / 16 - 1) < 0.02
continuum_top = OMEGA0 + STIFF * 2 * (np.pi / h)**2
crossover = np.sqrt(16 * GAMMA * A / (MS * OMEGA0))

GHZ = 2 * np.pi * 1e9
print(f"exchange stiffness A = {A * 1e12:.1f} pJ/m")
print(f"magnetization Ms = {MS / 1e3:.0f} kA/m")
print(f"static field B0 = {B0:.2f} T; damping alpha = {ALPHA:.2f}")
print(f"gyromagnetic ratio = {GAMMA:.5e} rad/(s T)")
print(f"2 gamma A/Ms = {STIFF:.4e} m^2/s")
print(f"uniform-mode frequency = {OMEGA0 / GHZ:.3f} GHz")
print(f"film side = {side / NM:.0f} nm; time = {duration * 1e9:.1f} ns")
print(f"cell edge where exchange top equals field part = "
      f"{crossover / NM:.1f} nm")
print(f"RK4 constant C: undamped {rk4_constant(0):.5f}, "
      f"at alpha {rk4_constant(ALPHA):.5f}")
print(f"RK4 slope dC/dalpha, numerical = {damping_slope:.4f}")
for i, e in enumerate(edges):
    print(f"h = {e / NM:.0f} nm: top frequency {tops[i] / GHZ:.2f} GHz, "
          f"64 nm wave {slow[i] / GHZ:.4f} GHz")
    print(f"  measured RK4 limit {limits[i] * 1e12:.5f} ps, "
          f"formula {predicted[i] * 1e12:.5f} ps")
    print(f"  cells {cells[i]}, steps {steps[i]}, cell-steps {work[i]:.4e}")
    print(f"  top in local dipolar film model {film_tops[i] / GHZ:.2f} GHz")
for i in range(3):
    print(f"{edges[i] / NM:.0f} to {edges[i + 1] / NM:.0f} nm: "
          f"step exponent {exponents[i]:.4f}, "
          f"work ratio {work[i + 1] / work[i]:.2f}")
print(f"largest possible thin-film shift = {OMEGA_M / 2 / GHZ:.2f} GHz")
print("The following results are for h = 2 nm:")
print(f"continuum law at mesh cutoff = {continuum_top / GHZ:.2f} GHz")
print(f"3D mesh: top {omega_top(h, 3) / GHZ:.2f} GHz, "
      f"RK4 limit {limit_3d * 1e12:.5f} ps")
print(f"Euler limit = {euler * 1e12:.6f} ps")
print(f"Heun limit = {heun * 1e12:.6f} ps")
print(f"RK4 steps per period of 64 nm wave = "
      f"{2 * np.pi / (slow[2] * dt_film):.1f}")
print(f"implicit midpoint step = {dt_big * 1e12:.4f} ps, "
      f"largest mode factor {midpoint_radius:.7f}")
print(f"midpoint frequency error of 64 nm wave = "
      f"{100 * midpoint_error:.3f} percent")
print(f"nonlinear runs: {n_steps} steps, wave amplitude 0.1, noise 1e-8")
print(f"rms neighbour difference at start = {roughness(start):.5f}")
print(f"largest value, step 5% below limit = {rough_stable:.5f}")
print(f"largest value, step 5% above limit = {rough_unstable:.5f}")
print(f"largest change in m on halving stable step = {step_error:.2e}")
print("done: every assertion held")
```

Output:

```
exchange stiffness A = 10.0 pJ/m
magnetization Ms = 800 kA/m
static field B0 = 0.10 T; damping alpha = 0.01
gyromagnetic ratio = 1.76086e+11 rad/(s T)
2 gamma A/Ms = 4.4021e-06 m^2/s
uniform-mode frequency = 2.802 GHz
film side = 256 nm; time = 1.0 ns
cell edge where exchange top equals field part = 44.7 nm
RK4 constant C: undamped 2.82843, at alpha 2.84871
RK4 slope dC/dalpha, numerical = 2.1240
h = 8 nm: top frequency 90.38 GHz, 64 nm wave 9.2152 GHz
  measured RK4 limit 5.01642 ps, formula 5.01642 ps
  cells 1024, steps 200, cell-steps 2.0480e+05
  top in local dipolar film model 103.51 GHz
h = 4 nm: top frequency 353.11 GHz, 64 nm wave 9.4690 GHz
  measured RK4 limit 1.28397 ps, formula 1.28397 ps
  cells 4096, steps 779, cell-steps 3.1908e+06
  top in local dipolar film model 366.93 GHz
h = 2 nm: top frequency 1404.05 GHz, 64 nm wave 9.5336 GHz
  measured RK4 limit 0.32291 ps, formula 0.32291 ps
  cells 16384, steps 3097, cell-steps 5.0741e+07
  top in local dipolar film model 1418.07 GHz
h = 1 nm: top frequency 5607.79 GHz, 64 nm wave 9.5499 GHz
  measured RK4 limit 0.08085 ps, formula 0.08085 ps
  cells 65536, steps 12369, cell-steps 8.1061e+08
  top in local dipolar film model 5621.86 GHz
8 to 4 nm: step exponent 1.9661, work ratio 15.58
4 to 2 nm: step exponent 1.9914, work ratio 15.90
2 to 1 nm: step exponent 1.9978, work ratio 15.98
largest possible thin-film shift = 14.09 GHz
The following results are for h = 2 nm:
continuum law at mesh cutoff = 3460.24 GHz
3D mesh: top 2104.67 GHz, RK4 limit 0.21542 ps
Euler limit = 0.002267 ps
Heun limit = 0.050331 ps
RK4 steps per period of 64 nm wave = 324.8
implicit midpoint step = 3.2291 ps, largest mode factor 0.9994321
midpoint frequency error of 64 nm wave = -0.310 percent
nonlinear runs: 400 steps, wave amplitude 0.1, noise 1e-8
rms neighbour difference at start = 0.01960
largest value, step 5% below limit = 0.01960
largest value, step 5% above limit = 0.61962
largest change in m on halving stable step = 9.37e-10
done: every assertion held
```
